# Form birefringence of silicon with aligned cylindrical air pores: test program

```python
"""
Result under test: silicon (permittivity s) with parallel circular air pores
of area fraction p, pitch far below the wavelength, is uniaxial with
  eps_e = (1-p) s + p                                  (field along pores)
  eps_o = s [(1-p)s + 1+p] / [(1+p)s + 1-p]            (field across pores)
and eps_e > eps_o: positive birefringence, optic axis along the pores.
eps_o is exact for coated cylinders, approximate for other isotropic patterns.
Permittivities are relative. In-plane vectors are written as complex numbers.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.special import j1


def eps_along(s, p):
    return (1 - p) * s + p


def eps_across(s, p):
    return s * ((1 - p) * s + 1 + p) / ((1 + p) * s + 1 - p)


def birefringence(s, p):
    return np.sqrt(eps_along(s, p)) - np.sqrt(eps_across(s, p))


def layered_cylinder(radii, eps):
    """Integrate the radial equation for potential R(r) cos(theta).
    Returns the permittivity of the equivalent solid cylinder and R(outer)."""
    state = [radii[0], eps[0] * radii[0]]          # R and eps*r*dR/dr
    for r_in, r_out, e in zip(radii[:-1], radii[1:], eps[1:]):
        sol = solve_ivp(lambda r, y: [y[1] / (e * r), e * y[0] / r],
                        (r_in, r_out), state, rtol=1e-10, atol=1e-12)
        state = sol.y[:, -1]
    return state[1] / state[0], state[0]


def rectangular_cell(height):
    return [(1 + 0j, height / 2), (1j * height, 0.5)], height


def hexagonal_cell():
    half = 1 / (2 * np.sqrt(3))
    return [(np.exp(1j * np.pi * m / 3), half) for m in range(3)], np.sqrt(3) / 2


def periodic_permittivity(e_matrix, e_pore, p, cell, turn=0.0, lmax=41):
    """Static field in a periodic cell, mean field along x, by multipoles
    fitted to the periodicity conditions. Returns eps_xx + i eps_yx."""
    sides, area = cell
    a2 = p * area / np.pi                          # pore radius squared
    gamma = (e_matrix - e_pore) / (e_matrix + e_pore)
    order = np.arange(1, lmax + 1, 2)
    scale = max(abs(abs(R) / 2 + 1j * h) for R, h in sides)
    t, w = np.polynomial.legendre.leggauss(40)

    def basis(z, normal):
        grow = (z[:, None] / scale) ** order
        decay = gamma * (a2 / (scale * z[:, None])) ** order
        val, slope = [], []
        for c in (1, 1j):
            val.append((c * grow + np.conj(c) * decay).real)
            df = order / z[:, None] * (c * grow - np.conj(c) * decay)
            slope.append((df * normal).real)
        return np.hstack(val), np.hstack(slope)

    rows, target, flux = [], [], 0
    for R, half in sides:
        R = R * np.exp(1j * turn)
        normal = R / abs(R)
        edge = R / 2 + 1j * normal * half * t
        v1, d1 = basis(edge, normal)
        v2, d2 = basis(edge - R, normal)
        rows += [v1 - v2, d1 - d2]
        target += [np.full(t.size, R.real), np.zeros(t.size)]
        flux = flux + e_matrix * half * (w @ d1) * R / area
    coef = np.linalg.lstsq(np.vstack(rows), np.concatenate(target), rcond=None)[0]
    return flux @ coef


# ---------------- inputs (rough typical values) ----------------
n_si, p, pitch, wavelength = 3.48, 0.50, 20.0, 1550.0      # lengths in nm
thickness, incidence = 10000.0, np.radians(45)
s = n_si ** 2
e_e, e_o = eps_along(s, p), eps_across(s, p)
n_e, n_o = np.sqrt(e_e), np.sqrt(e_o)
dn = n_e - n_o
r_pore = pitch * np.sqrt(p * np.sqrt(3) / (2 * np.pi))     # hexagonal pattern
r_cell = r_pore / np.sqrt(p)

# ---------------- coated cylinder ----------------
for q in (0.1, 0.5, 0.8):
    inner = np.sqrt(q)
    e_num, outer_val = layered_cylinder([inner, 1.0], [1.0, s])
    assert abs(e_num / eps_across(s, q) - 1) < 1e-6
    shell_mean = (outer_val - inner * inner) / (1 - inner ** 2)
    field_ratio = 1 / shell_mean                   # pore field is 1 here
    assert abs(field_ratio - 2 * s / (s + 1)) < 1e-6

# ---------------- algebra of the difference ----------------
S, P = sp.symbols("s p", positive=True)
diff = eps_along(S, P) - eps_across(S, P)
claimed = P * (1 - P) * (S - 1) ** 2 / ((1 + P) * S + 1 - P)
assert sp.simplify(diff - claimed) == 0

# ---------------- periodic patterns ----------------
hexa, square = hexagonal_cell(), rectangular_cell(1.0)
dual = (periodic_permittivity(s, 1, p, hexa).real
        * periodic_permittivity(1, s, p, hexa).real)
assert abs(dual / s - 1) < 1e-4                    # duality checks the solver
e_hex = periodic_permittivity(s, 1, p, hexa).real
e_sq = periodic_permittivity(s, 1, p, square).real
for cell, ref in ((hexa, e_hex), (square, e_sq)):
    turned = periodic_permittivity(s, 1, p, cell, turn=0.3)
    assert abs(turned.real / ref - 1) < 1e-3 and abs(turned.imag) < 5e-3
for cell in (hexa, square):
    for q in (0.1, 0.3, 0.5):
        val = periodic_permittivity(s, 1, q, cell).real
        assert val < eps_along(s, q)               # sign of birefringence
        assert abs(val / eps_across(s, q) - 1) < 0.03
rect = rectangular_cell(1.1)
e_rx = periodic_permittivity(s, 1, 0.3, rect).real
e_ry = periodic_permittivity(s, 1, 0.3, rect, turn=np.pi / 2).real
assert abs(e_rx / e_ry - 1) > 1e-3                 # biaxial without symmetry
assert max(e_rx, e_ry) < eps_along(s, 0.3)

# ---------------- Maxwell waves in the hexagonal pattern ----------------
b1, b2 = 2 * np.pi * (1 - 1j / np.sqrt(3)), 4j * np.pi / np.sqrt(3)
G = np.array([m * b1 + n * b2 for m in range(-11, 12) for n in range(-11, 12)])
G = G[abs(G) < 58.5]


def eps_fourier(g):
    x = np.abs(g) * r_pore / pitch
    safe = np.where(x < 1e-9, 1.0, x)
    shape = np.where(x < 1e-9, 1.0, 2 * j1(safe) / safe)
    return np.where(x < 1e-9, s, 0.0) + (1 - s) * p * shape


eps_matrix = eps_fourier(G[:, None] - G[None, :])
eps_inverse = np.linalg.inv(eps_matrix)


def wave_indices(k):
    """Indices for E along the pores and for H along the pores; k*pitch given.
    Also returns the squared vacuum wavenumber of the first wave."""
    K = k + G
    w2_e = eigh(np.diag(abs(K) ** 2), eps_matrix, eigvals_only=True,
                subset_by_index=[0, 0])[0]
    mat = (K[:, None] * K.conj()[None, :]).real * eps_inverse
    w2_h = eigh((mat + mat.T) / 2, eigvals_only=True, subset_by_index=[0, 0])[0]
    return k / np.sqrt(w2_e), k / np.sqrt(w2_h), w2_e


k_use = 2 * np.pi * n_e * pitch / wavelength
ne_wave, no_wave, w2 = wave_indices(k_use)
ne_long, no_long, _ = wave_indices(k_use / 4)
assert abs(ne_long / n_e - 1) < 1e-4
# plane waves converge slowly at dielectric steps for H along the pores
assert abs(no_long / np.sqrt(e_hex) - 1) < 0.05
assert no_wave < ne_wave
nonzero = abs(G) > 1e-9
shift_formula = w2 * np.sum(eps_fourier(G[nonzero]) ** 2 / abs(G[nonzero]) ** 2)
shift_wave = ne_wave ** 2 - e_e
assert abs(shift_wave / shift_formula - 1) < 0.05

# ---------------- oblique waves in the uniaxial layer ----------------
q_in = np.sin(incidence)
kz_s = np.sqrt(e_o - q_in ** 2)
kz_p = np.sqrt(e_o * (1 - q_in ** 2 / e_e))


def crystal_indices(angle):
    u = np.array([np.sin(angle), 0, np.cos(angle)])
    lam = eigh(np.eye(3) - np.outer(u, u), np.diag([e_o, e_o, e_e]),
               eigvals_only=True)
    return np.sort(1 / np.sqrt(lam[1:]))


for ang in (0.0, 0.4, 1.0, np.pi / 2):
    n_ang = 1 / np.sqrt(np.cos(ang) ** 2 / e_o + np.sin(ang) ** 2 / e_e)
    assert np.allclose(crystal_indices(ang), [n_o, n_ang], atol=1e-9)
angle_p, angle_s = np.arctan2(q_in, kz_p), np.arctan2(q_in, kz_s)
assert abs(crystal_indices(angle_p)[1] - np.hypot(q_in, kz_p)) < 1e-9
assert abs(crystal_indices(angle_s)[0] - np.hypot(q_in, kz_s)) < 1e-9
retardation = thickness * (kz_p - kz_s)
assert retardation > 0

best = minimize_scalar(lambda x: -birefringence(s, x), bounds=(0.01, 0.99),
                       method="bounded")

# ---------------- effects left out of the model ----------------
# wall oxide: 44 percent of its thickness replaces silicon (rough, flat wall)
t_ox, e_ox = 1.0, 1.44 ** 2
r1, r2 = r_pore - 0.56 * t_ox, r_pore + 0.44 * t_ox
eo_ox = layered_cylinder([r1, r2, r_cell], [1.0, e_ox, s])[0]
ee_ox = (r1**2 + e_ox * (r2**2 - r1**2) + s * (r_cell**2 - r2**2)) / r_cell**2
dn_ox = np.sqrt(ee_ox) - np.sqrt(eo_ox)

# pores tilted by a fixed angle with random azimuth, permittivities averaged
tilt = np.radians(20)
mean_tensor = np.zeros((3, 3))
for az in np.arange(12) * np.pi / 6:
    u = np.array([np.sin(tilt) * np.cos(az), np.sin(tilt) * np.sin(az), np.cos(tilt)])
    mean_tensor += (e_o * np.eye(3) + (e_e - e_o) * np.outer(u, u)) / 12
tilt_factor = (mean_tensor[2, 2] - mean_tensor[0, 0]) / (e_e - e_o)
assert abs(tilt_factor - (1 - 1.5 * np.sin(tilt) ** 2)) < 1e-12
dn_tilt = np.sqrt(mean_tensor[2, 2]) - np.sqrt(mean_tensor[0, 0])

# free holes at full wafer doping, rough Drude estimate (not an upper bound)
holes, mass, mobility = 5e18, 0.37, 60.0           # cm^-3, m0, cm2/Vs
omega = 2 * np.pi * const.c / (wavelength * 1e-9)
tau = mobility * 1e-4 * mass * const.m_e / const.e
drude = -(holes * 1e6 * const.e**2 / (const.epsilon_0 * mass * const.m_e)
          / (omega**2 + 1j * omega / tau))
absorb = omega * drude.imag / (n_si * const.c) / 100       # cm^-1
dn_holes = birefringence(s + drude.real, p)

heating, dn_dT = 50.0, 1.8e-4                      # K, 1/K
dn_hot = birefringence((n_si + heating * dn_dT) ** 2, p)
wall = pitch - 2 * r_pore
pair_mass = 0.15
confine = (const.hbar * np.pi / (wall * 1e-9)) ** 2 / (2 * pair_mass * const.m_e) / const.e
photon = const.h * const.c / (wavelength * 1e-9) / const.e

# ---------------- printed numbers ----------------
print(f"silicon index (rough input): {n_si:.2f}; permittivity s: {s:.3f}")
print(f"porosity: {p:.2f}; pitch: {pitch:.0f} nm; wavelength: {wavelength:.0f} nm")
print(f"pore radius, hexagonal pattern: {r_pore:.2f} nm")
print(f"coated-cylinder outer radius: {r_cell:.2f} nm")
print(f"pore field / mean shell field: {field_ratio:.4f}")
print(f"eps_e: {e_e:.4f}; eps_o: {e_o:.4f}; difference: {e_e - e_o:.4f}")
print(f"n_e: {n_e:.4f}; n_o: {n_o:.4f}; n_e - n_o: {dn:.4f}")
for q in (0.3, 0.7):
    print(f"porosity {q:.1f}: n_e {np.sqrt(eps_along(s, q)):.4f}, "
          f"n_o {np.sqrt(eps_across(s, q)):.4f}, n_e-n_o {birefringence(s, q):.4f}")
print(f"largest n_e - n_o (coated-cylinder formula): {-best.fun:.4f} at porosity {best.x:.3f}")
print(f"layer thickness: {thickness / 1000:.0f} um; incidence: {np.degrees(incidence):.0f} deg")
print(f"kz/k0: s-polarized {kz_s:.4f}, p-polarized {kz_p:.4f}")
print(f"retardation p minus s: {retardation:.1f} nm = {retardation / wavelength:.3f} waves")
print("-- pore arrangement --")
print(f"eps_o periodic: hexagonal {e_hex:.4f}, square {e_sq:.4f}")
print(f"n_e - n_o: hexagonal {n_e - np.sqrt(e_hex):.4f}, square {n_e - np.sqrt(e_sq):.4f}")
print(f"rectangular 1 x 1.1, porosity 0.3: eps_x {e_rx:.4f}, eps_y {e_ry:.4f}")
print(f"  eps_z there: {eps_along(s, 0.3):.4f}")
print("-- finite pitch --")
print(f"shift of eps_e: waves {shift_wave:.5f}, formula {shift_formula:.5f}")
print(f"shift of n_e: {ne_wave - n_e:.5f}")
print(f"shift of n_o (across pores, at the wavevector of the n_e wave): {no_wave - no_long:.5f}")
print(f"long-wave n_o from plane waves (slow convergence): {no_long:.3f}")
print("-- other neglected effects (rough inputs) --")
print(f"wall oxide {t_ox:.1f} nm, index {np.sqrt(e_ox):.2f}: n_e {np.sqrt(ee_ox):.4f}, "
      f"n_o {np.sqrt(eo_ox):.4f}")
print(f"  n_e - n_o with oxide: {dn_ox:.4f}")
print(f"pore tilt {np.degrees(tilt):.0f} deg: factor on eps_e-eps_o {tilt_factor:.4f}")
print(f"  n_e - n_o with tilt: {dn_tilt:.4f}")
print(f"holes {holes:.0e} cm^-3, mass {mass:.2f} m0, mobility {mobility:.0f} cm2/Vs")
print(f"  change of s: {drude.real:.4f}; bulk absorption: {absorb:.1f} cm^-1")
print(f"  n_e - n_o with holes: {dn_holes:.4f}")
print(f"heating {heating:.0f} K at dn/dT {dn_dT:.1e} /K: n_e - n_o {dn_hot:.4f}")
print(f"thinnest wall: {wall:.2f} nm; pair mass: {pair_mass:.2f} m0")
print(f"confinement energy: {confine:.3f} eV; photon energy: {photon:.3f} eV")
print("all assertions hold")
```

Printed output:

```
silicon index (rough input): 3.48; permittivity s: 12.110
porosity: 0.50; pitch: 20 nm; wavelength: 1550 nm
pore radius, hexagonal pattern: 7.43 nm
coated-cylinder outer radius: 10.50 nm
pore field / mean shell field: 1.8474
eps_e: 6.5552; eps_o: 4.9019; difference: 1.6533
n_e: 2.5603; n_o: 2.2140; n_e - n_o: 0.3463
porosity 0.3: n_e 2.9626, n_o 2.6834, n_e-n_o 0.2792
porosity 0.7: n_e 2.0816, n_o 1.7584, n_e-n_o 0.3232
largest n_e - n_o (coated-cylinder formula): 0.3494 at porosity 0.552
layer thickness: 10 um; incidence: 45 deg
kz/k0: s-polarized 2.0981, p-polarized 2.1279
retardation p minus s: 298.4 nm = 0.193 waves
-- pore arrangement --
eps_o periodic: hexagonal 4.8976, square 4.8312
n_e - n_o: hexagonal 0.3473, square 0.3623
rectangular 1 x 1.1, porosity 0.3: eps_x 7.3145, eps_y 7.0660
  eps_z there: 8.7773
-- finite pitch --
shift of eps_e: waves 0.00274, formula 0.00273
shift of n_e: 0.00053
shift of n_o (across pores, at the wavevector of the n_e wave): 0.00055
long-wave n_o from plane waves (slow convergence): 2.220
-- other neglected effects (rough inputs) --
wall oxide 1.0 nm, index 1.44: n_e 2.4537, n_o 2.1172
  n_e - n_o with oxide: 0.3365
pore tilt 20 deg: factor on eps_e-eps_o 0.8245
  n_e - n_o with tilt: 0.2865
holes 5e+18 cm^-3, mass 0.37 m0, mobility 60 cm2/Vs
  change of s: -0.0290; bulk absorption: 22.0 cm^-1
  n_e - n_o with holes: 0.3457
heating 50 K at dn/dT 1.8e-04 /K: n_e - n_o 0.3477
thinnest wall: 5.15 nm; pair mass: 0.15 m0
confinement energy: 0.095 eV; photon energy: 0.800 eV
all assertions hold
```
